# Strong electron-electron collisions and impurity-limited mobility in bulk semiconductors

## Problem

Electrons of effective mass $m$ occupy one parabolic, isotropic band of a bulk semiconductor. They are non-degenerate, with equilibrium distribution $f_0\propto e^{-x}$, where $x=E/kT$. Fixed impurities scatter them elastically, with momentum relaxation time

$$\tau=\tau_0x^{3/2}.$$

A weak uniform field exerts a force $ma$ along $z$. Mobility $\mu$ is drift speed divided by field strength, with $e>0$.

1. Find $\mu$ without electron-electron (e-e) collisions.
2. Find $\mu$ when e-e collisions are so frequent that they impose a drifted Maxwellian. They conserve the total electron momentum.
3. By what factor does the mobility fall? Can e-e collisions lower it further?
4. Evaluate both mobilities for GaAs at 77 K.

## Hints

**Hint 1.** Write $f=f_0[1+(mv_z/kT)\,\chi(x)]$. What does a constant $\chi$ describe?

**Hint 2.** A drifted Maxwellian cannot satisfy the kinetic equation at each energy separately. Which moment of the equation contains no e-e term?

**Hint 3.** One case averages $\tau$, the other $1/\tau$. Find the energies that dominate each average.

**Hint 4.** For the bound, use the Cauchy-Schwarz inequality and the fact that e-e collisions cannot reduce entropy.

## Full solution

### The kinetic equation

To first order in the field, the steady equation is $a\,\partial f_0/\partial v_z=C[f]$, with $\partial f_0/\partial v_z=-(mv_z/kT)f_0$. Impurities relax the anisotropic part of $f$, contributing $-f_0(mv_z/kT)\chi/\tau$. The linearized e-e term is isotropic as an operator, so it keeps the $v_z$ form; call it $-f_0(mv_z/kT)\,Q[\chi]$. Cancelling the common factor gives

$$a=\frac{\chi}{\tau}+Q[\chi].\tag{1}$$

The drift velocity is $u=(m/nkT)\int f_0v_z^2\chi\,d^3v$, where $n$ is the electron density. The angular average of $v_z^2$ is $v^2/3=2kTx/(3m)$, and $f_0\,d^3v/n$ becomes $(2/\sqrt\pi)\sqrt x\,e^{-x}dx$. Hence

$$u=\langle\chi\rangle,\qquad \langle F\rangle=\frac{1}{\Gamma(5/2)}\int_0^\infty F\,x^{3/2}e^{-x}dx,\qquad \Gamma(5/2)=\frac{3\sqrt\pi}{4}.$$

### Question 1: no e-e collisions

With $Q=0$, equation (1) gives $\chi=a\tau$ at each energy, so $u=a\langle\tau\rangle$. The field $a m/e$ then gives

$$\mu_L=\frac em\langle\tau\rangle=\frac{e\tau_0}{m}\frac{\Gamma(4)}{\Gamma(5/2)}=\frac{e\tau_0}{m}\frac{6}{3\sqrt\pi/4}=\frac{8}{\sqrt\pi}\frac{e\tau_0}{m}.$$

### Question 2: the drifted Maxwellian

A Maxwellian displaced by $u$ is, to first order, $f_0(1+mv_zu/kT)$, so $\chi=u$ is constant. E-e collisions leave it unchanged: $Q[u]=0$. They also conserve total momentum, so $\langle Q[\chi]\rangle=0$ for every $\chi$.

Inserting $\chi=u$ directly in (1) would give $a=u/\tau(x)$, which cannot hold at all $x$. The limit needs care. Write $Q=\lambda Q_1$ with $\lambda\to\infty$, and $\chi=u+\chi_1/\lambda$. At leading order,

$$a=\frac{u}{\tau}+Q_1[\chi_1].$$

The deviation from the Maxwellian vanishes, but its collision term stays finite and transfers momentum between energies. Averaging removes this term:

$$a=u\left\langle\frac1\tau\right\rangle,\qquad \mu_D=\frac em\frac{1}{\langle1/\tau\rangle}.$$

Here $\langle x^{-3/2}\rangle=\Gamma(1)/\Gamma(5/2)=4/(3\sqrt\pi)$, so

$$\mu_D=\frac{3\sqrt\pi}{4}\frac{e\tau_0}{m}.$$

### Question 3: the factor and its status

$$\frac{\mu_L}{\mu_D}=\frac{8}{\sqrt\pi}\cdot\frac{4}{3\sqrt\pi}=\frac{32}{3\pi}\approx3.40.$$

Without e-e collisions the current has the weight $x^3e^{-x}$, which peaks at $E=3kT$: fast electrons are rarely deflected and carry much of it. In the drifted Maxwellian the momentum loss has the weight $x^{3/2}x^{-3/2}e^{-x}=e^{-x}$, largest for slow electrons. E-e collisions do not destroy momentum themselves; they pass it to electrons that lose it quickly.

To see whether the mobility can fall further, define

$$B(\psi,\chi)=\langle\psi\chi/\tau\rangle+\langle\psi Q[\chi]\rangle .$$

For a pair collision $1,2\to1',2'$ with rate $W$, put $\phi=(mv_z/kT)\chi$. Exchanging the partners and exchanging initial with final states both leave $f_0f_0'W$ unchanged. Averaging over these exchanges gives

$$\langle\chi Q[\chi]\rangle=\frac{kT}{4mn}\int f_0f_0'\,W\,(\phi_1+\phi_2-\phi_{1'}-\phi_{2'})^2\ge0,\tag{2}$$

where the integral covers both initial velocities and all outcomes. The corresponding form with two functions is symmetric, so $B$ is symmetric and positive.

Multiply (1) by any trial function $\psi$ and average: $B(\psi,\chi)=a\langle\psi\rangle$. In particular $B(\chi,\chi)=au$. The Cauchy-Schwarz inequality gives

$$a^2\langle\psi\rangle^2\le B(\psi,\psi)\,au .$$

For $\psi=1$, $Q[1]=0$ and $B(1,1)=\langle1/\tau\rangle$, so $u/a\ge1/\langle1/\tau\rangle$. For the other side, (2) implies $\langle\chi^2/\tau\rangle\le au$, and

$$u^2=\left\langle\frac{\chi}{\sqrt\tau}\sqrt\tau\right\rangle^2\le\left\langle\frac{\chi^2}{\tau}\right\rangle\langle\tau\rangle\le au\langle\tau\rangle .$$

Therefore

$$\mu_D\le\mu\le\mu_L .$$

Within this model, $32/(3\pi)$ is the largest reduction that momentum-conserving e-e collisions can cause. It is approached when they are much faster than momentum loss at all energies that matter.

### Question 4: GaAs at 77 K

Take $n=N_I=10^{15}\ \mathrm{cm^{-3}}$, where $N_I$ is the density of singly charged impurities. Rough typical parameters are $m=0.067\,m_e$ and static relative permittivity 12.9. The thermal energy is 6.64 meV.

An impurity screened over the Debye length $\lambda_D=\sqrt{\varepsilon kT/(e^2n)}=68.8$ nm has the Fourier transform $e^2/[\varepsilon(q^2+\lambda_D^{-2})]$, up to sign. The golden rule, with density of states $mk/(2\pi^2\hbar^2)$ per spin, $w=1-\cos\theta$ and $q^2=2k^2w$, gives

$$\frac1\tau=\frac{2\pi}{\hbar}N_I\frac{mk}{2\pi^2\hbar^2}\,\frac{e^4}{\varepsilon^2}\,\frac12\int_0^2\frac{w\,dw}{(2k^2w+\lambda_D^{-2})^2}.$$

Set $b=4k^2\lambda_D^2$. Taking $4k^4$ out of the denominator leaves

$$\int_0^2\frac{w\,dw}{(w+2/b)^2}=\ln(1+b)-\frac{b}{1+b}\equiv\mathcal L .$$

With $\hbar k=\sqrt{2mE}$,

$$\frac1\tau=\frac{N_Ie^4\mathcal L}{16\pi\sqrt2\,\varepsilon^2\sqrt m\,E^{3/2}}.$$

The $3/2$ law follows if $\mathcal L$ is frozen. At $E=3kT$, $b=662$ and $\mathcal L=5.50$, which gives $\tau_0=2.19$ ps and $e\tau_0/m=5.75\times10^4\ \mathrm{cm^2/Vs}$. Then

$$\mu_L=4.514\times5.75\times10^4\approx2.6\times10^5\ \mathrm{cm^2/Vs},$$

$$\mu_D=1.329\times5.75\times10^4\approx7.6\times10^4\ \mathrm{cm^2/Vs}.$$

In atomic units of mobility, $ea_0^2/\hbar$ with $a_0$ the Bohr radius, which is $0.0425\ \mathrm{cm^2/Vs}$, these are about $6.1\times10^6$ and $1.8\times10^6$.

## Variation 1: Coulomb collisions of finite strength

*How much of the reduction survives if the e-e collisions are the electrons' own Coulomb collisions?*

Let $\kappa=e^2/(4\pi\varepsilon)$ and let $s$ be the impact parameter. For small angles, an impurity deflects an electron by $\theta=2\kappa/(mv^2s)$. With $\Lambda=\int ds/s$ and $1-\cos\theta\approx\theta^2/2$,

$$\frac1\tau=N_Iv\int\frac{\theta^2}{2}\,2\pi s\,ds=\frac{4\pi N_I\kappa^2\Lambda}{m^2v^3}.$$

This matches the screened formula for $\Lambda=\mathcal L/2$. Two electrons with relative velocity $\mathbf g$ have reduced mass $m/2$, so $\theta=4\kappa/(mg^2s)$ and

$$\int\theta^2\,2\pi s\,ds=\frac{32\pi\kappa^2\Lambda}{m^2g^4}.$$

The same $\Lambda$ is assumed for both kinds of collision. The electrons' velocities change by $\pm\Delta\mathbf g/2$, so the bracket in (2) has magnitude $\tfrac12|\Delta\mathbf g\cdot(\nabla\phi-\nabla'\phi')|$. Averaging over azimuth replaces $\Delta g_i\Delta g_j$ by $\tfrac12g^2\theta^2P_{ij}$, where $P$ projects normal to $\mathbf g$.

Measure velocities in units of $\sqrt{2kT/m}$, writing $\mathbf c$ for velocity and $\boldsymbol\gamma$ for relative velocity, and let $F=\pi^{-3/2}e^{-c^2}$. Collecting factors in (2) gives

$$\langle\psi Q[\chi]\rangle=\frac{n}{N_I}\frac{1}{2\tau_0}\int\!\!\int FF'\,\frac{\mathbf D_\psi\cdot P\,\mathbf D_\chi}{\gamma}\,d^3c\,d^3c',$$

$$\mathbf D_\chi=\nabla_c(c_z\chi)-\nabla_{c'}(c_z'\chi').$$

Expand $\chi=a\tau_0\sum_p\alpha_pL_p^{(3/2)}(x)$. These Laguerre polynomials are orthogonal under $\langle\cdot\rangle$, and $L_0=1$. Projecting (1) on each polynomial gives

$$\tau_0\sum_pB(L_q,L_p)\,\alpha_p=\delta_{q0},\qquad \mu=\alpha_0\frac{e\tau_0}{m}.$$

One polynomial returns $\mu_D$. Twelve polynomials, at fixed $\tau_0$, give:

| $n/N_I$ | $\mu/(e\tau_0/m)$ | $\mu_L/\mu$ |
|---|---:|---:|
| 0.1 | 4.01 | 1.13 |
| 1 | 2.63 | 1.72 |
| 10 | 1.59 | 2.85 |
| 100 | 1.36 | 3.32 |

At $n/N_I=1$, going from eight to twelve polynomials changes the mobility by a relative $6\times10^{-4}$. At larger $n/N_I$, $\chi$ is nearly flat but drops toward zero at low speed, a shape that polynomials follow poorly. A truncated expansion gives a lower bound on the mobility. The shortfall is largest near $n/N_I=10$, about 1% (converged values 1.60 and 2.82). At 100 it is 0.3% (1.36 and 3.31), and it vanishes in the drifted limit.

In a neutral bulk crystal with singly charged donors and acceptors, $n=N_D^+-N_A^-$ while $N_I=N_D^++N_A^-$, so $n\le N_I$. Since the mobility falls as $n/N_I$ rises, this model allows a reduction of at most about 1.72 there. For the GaAs example, $\mu=2.63\times5.75\times10^4\approx1.5\times10^5\ \mathrm{cm^2/Vs}$, twice the drifted-Maxwellian value, both with frozen $\mathcal L$ and a common $\Lambda$.

## Variation 2: the logarithm and the other scatterers

*What changes in GaAs if $\mathcal L$ keeps its energy dependence, and what else takes momentum from the electrons?*

The formulas with $\langle\tau\rangle$ and $\langle1/\tau\rangle$ hold for any $\tau(E)$ for which the averages exist. Now

$$\left\langle\frac1\tau\right\rangle=\frac{1}{\tau_0\Gamma(5/2)}\int_0^\infty e^{-x}\frac{\mathcal L(x)}{\mathcal L(3)}dx .$$

The weight favours slow electrons, whose $\mathcal L$ is smaller: 4.41 at $kT$ against 5.50 at $3kT$. The friction therefore falls, and $\mu_D$ rises from $7.6\times10^4$ to $1.09\times10^5\ \mathrm{cm^2/Vs}$. The average $\langle\tau\rangle$ is centred near $3kT$, where $\mathcal L$ was frozen, so $\mu_L$ changes only from $2.60\times10^5$ to $2.55\times10^5\ \mathrm{cm^2/Vs}$. The limiting factor becomes 2.34 instead of 3.40. The finite-strength result changes too. At $n=N_I$, with the e-e logarithm kept at $\mathcal L(3)/2$, the mobility is $1.64\times10^5\ \mathrm{cm^2/Vs}$. This is a reduction of 1.55 instead of 1.72, and 1.5 times the drifted value. An electron pair has half the reduced mass and so a smaller logarithm, $\mathcal L\approx4.1$ at $g^2=6kT/m$. Using it gives about $1.7\times10^5\ \mathrm{cm^2/Vs}$ and a reduction of 1.47.

Real GaAs also breaks the assumption that impurities are the sole scatterers. For a prescribed drifted Maxwellian, the momentum loss rates of independent mechanisms add. With rough coupling constants and unscreened phonons, the estimated shares are 52% for ionized impurities, 31% for polar optical phonons, 9% for piezoelectric phonons, 6% for acoustic phonons and 3% for neutral donors. The last is sized by the largest possible s-wave cross-section, $4\pi/k^2$. This is not an upper bound, because thermal electrons have wavelengths comparable to the donor radius and higher partial waves contribute; the Erginsoy formula, stretched beyond its low-energy range, would give a share near 6%. Together they lower the drifted-limit mobility from $1.09\times10^5$ to about $5.7\times10^4\ \mathrm{cm^2/Vs}$. These shares belong to the drifted Maxwellian, not to the distribution of Variation 1.

Other assumptions fare differently. The degeneracy measure $n/N_c$, with $N_c$ the effective density of states of the band, is 0.018, and $3kT$ is 1.3% of the band gap; both are small. The Born approximation behind $\mathcal L$ is less secure: its parameter $1/(ka_B)$, with $a_B$ the donor Bohr radius, is 0.91 at $kT$ and 0.52 at $3kT$. Partial-wave phase shifts for the same attractive screened potential give 0.97 of the Born cross-section at $3kT$, 0.90 at $kT$ and 0.55 at $0.1kT$. They raise $\mu_L$ from $2.55\times10^5$ to about $2.6\times10^5\ \mathrm{cm^2/Vs}$ and $\mu_D$ from $1.09\times10^5$ to about $1.3\times10^5\ \mathrm{cm^2/Vs}$, lowering the limiting factor from 2.34 to about 2.1. Debye screening is also marginal: $\lambda_D$ is shorter than the mean spacing $n^{-1/3}=100$ nm, and a Debye sphere holds only about 1.4 electrons. The absolute mobilities are therefore estimates. At 1 V/cm the drift speed in the drifted-Maxwellian limit with frozen $\mathcal L$ is 0.4% of $\sqrt{2kT/m}$, so the displacement is small. That does not settle whether the field heats the electrons, which would require an energy balance with the lattice.

The numerical output below lists the inputs and remaining values.

## Numbers as computed

```
Reduced mobility, no e-e collisions: 4.5135
  same from Laguerre solution, r = 0: 4.5135
Reduced mobility, drifted Maxwellian: 1.3293
  same from friction on displaced Maxwellian: 1.3293
Limiting reduction factor 32/(3 pi): 3.3953
Coulomb e-e, n/N_I = 0.1: reduced mobility 4.0057, reduction 1.127
Coulomb e-e, n/N_I = 0.3: reduced mobility 3.4322, reduction 1.315
Coulomb e-e, n/N_I = 1: reduced mobility 2.6260, reduction 1.719
Coulomb e-e, n/N_I = 3: reduced mobility 1.9962, reduction 2.261
Coulomb e-e, n/N_I = 10: reduced mobility 1.5856, reduction 2.847
Coulomb e-e, n/N_I = 100: reduced mobility 1.3584, reduction 3.323
Largest Monte Carlo deviation of e-e matrix: 0.14 %
Change from 8 to 12 polynomials, n/N_I = 1: 6.1e-04
GaAs inputs: T = 77 K, n = N_I = 1.0e+15 cm^-3
  mass 0.067 m_e, permittivity 12.9 static, 10.9 high-freq.
  optical phonon 36 meV, deformation potential 7.0 eV
  stiffness 140 GPa, piezo coupling K^2 0.003, gap 1.5 eV
Thermal energy kT: 6.635 meV
Debye length: 68.8 nm
b at E = 3kT: 662
Bracket ln(1+b)-b/(1+b) at E = kT, 3kT: 4.406, 5.499
tau0: 2.192 ps
e tau0/m: 5.754e+04 cm2/Vs
Impurity mobility, no e-e: 2.597e+05 cm2/Vs
Impurity mobility, Coulomb e-e: 1.511e+05 cm2/Vs
Impurity mobility, drifted limit: 7.649e+04 cm2/Vs
Energy-dependent log, no e-e: 2.549e+05 cm2/Vs
Energy-dependent log, drifted limit: 1.087e+05 cm2/Vs
Energy-dependent log, limiting factor: 2.344
Momentum loss rates of the drifted Maxwellian:
  ionized impurities: 241.45 1/ns, share 52.3 %
  acoustic phonons: 25.71 1/ns, share 5.6 %
  piezoelectric phonons: 41.34 1/ns, share 9.0 %
  polar optical phonons: 140.96 1/ns, share 30.5 %
  neutral donors (s-wave limit): 12.20 1/ns, share 2.6 %
Drifted-limit mobility, all mechanisms: 5.686e+04 cm2/Vs
Donor binding energy (hydrogenic): 5.48 meV
Neutral donor density: 8.07e+13 cm^-3
Degeneracy measure n/Nc: 0.0177
Nonparabolicity measure 3kT/gap: 0.0133
Born parameter 1/(k a_B) at E = kT, 3kT: 0.91, 0.52
Drift/thermal speed at 1 V/cm, drifted limit: 0.0041
```
